\section*{When a Cascade Recoil Re-enters Its Own Wake in a Periodic Cell}

\section{The decision: how large must the cell be?}

Before a collision cascade is simulated with periodic boundaries, an edge length $L$ must be chosen. A cell that is too small lets a recoil leave through one face, return through the opposite one and run through material that it has already heated. Comparing the recoil's path length $R$ with $L$ tells when this first becomes possible. It does not tell how large the error is, or even its sign. Four contributions must be weighed: the geometry of contact, the response of the material to overlapping wakes, cooling between passages, and heating of the whole cell.

The cell is a cube, and $b$ is the distance within which a recoil counts as touching a wake. ``Hot'' means a high deposited energy per atom; local thermal equilibrium is not implied.

\section{Geometry: possible contact and likely contact}

Unfold the periodic cell. The recoil at path coordinate $s$ is at $\mathbf r(s)$, and its copies follow the same track displaced by $L\mathbf n$, where $\mathbf n\neq0$ is an integer vector. Meeting its own wake through the boundary means meeting a point $\mathbf r(s')+L\mathbf n$ with $s'<s$. The triangle inequality gives
\begin{equation}
|\mathbf r(s)-\mathbf r(s')-L\mathbf n|
\ge L|\mathbf n|-|\mathbf r(s)-\mathbf r(s')|
\ge L-D ,
\end{equation}
where $D$, the span, is the largest distance between two points of the track. No contact is possible if
\begin{equation}
D+b<L .
\label{eq:safe}
\end{equation}
This holds for crooked tracks too. Since $D\le R$, the condition $R+b<L$ is also sufficient, though more cautious. For a straight track along a cube edge, contact does begin at $R=L-b$, so the bound is sharp in that case.

Now take straight tracks with isotropic direction $\mathbf u$. A copy's track is parallel to the recoil's own. Only the wakes of copies ahead of the recoil, with $\mathbf n\cdot\mathbf u>0$, can be entered. For these the lateral offset and the lag along the path are
\begin{equation}
\rho=L|\mathbf n\times\mathbf u|,\qquad
\lambda=L\,\mathbf n\cdot\mathbf u=\sqrt{L^2|\mathbf n|^2-\rho^2}.
\end{equation}
If $\rho<b$, the recoil enters the wake after a path of about $\lambda$ and, because the tracks are parallel, stays in it for the remaining length $R-\lambda$. For a thin wake each copy affects few directions, but an affected track stays in the wake to its end.

For $b\ll L$, only directions close to $\mathbf n$ matter. There an element of solid angle $d\Omega$ corresponds to an offset area $d^2\rho=L^2|\mathbf n|^2d\Omega$, so the fraction of directions is
\begin{equation}
\frac{d\Omega}{4\pi}=\frac{d^2\rho}{4\pi L^2|\mathbf n|^2}.
\label{eq:fraction}
\end{equation}
At the same order $\lambda=L|\mathbf n|$. Integrating over the disk $\rho<b$ and summing over copies gives the mean overlap length
\begin{align}
\langle\ell\rangle
&=\sum_{\mathbf n\ne0}\frac{\pi b^2}{4\pi L^2|\mathbf n|^2}
 (R-L|\mathbf n|)_+
=\frac{\pi b^2}{L}\,G(\xi),\\
G(\xi)&=\sum_{\mathbf n\ne0}\frac{(\xi-|\mathbf n|)_+}{4\pi|\mathbf n|^2},
\qquad \xi=\frac RL ,
\end{align}
where $(y)_+$ is $y$ for $y>0$ and zero otherwise. If several wakes cover the same stretch, each is counted.

These wakes have flat ends. If contact is instead defined by distance to any wake point, it starts earlier by $\sqrt{b^2-\rho^2}$. The average of this over the disk is
\begin{equation}
\frac1{\pi b^2}\int_0^b2\pi\rho\sqrt{b^2-\rho^2}\,d\rho=\frac{2b}{3},
\end{equation}
which is added to each overlap. In a test with $R/L=1.9$ and $b/L=0.12$, explicitly wrapped tracks gave 1.044 times the length predicted with this end correction.

Two limits show how onset proceeds. For $1<\xi<\sqrt2$ only the six nearest copies contribute, and
\begin{equation}
G=\frac{6(\xi-1)}{4\pi}=\frac{3(\xi-1)}{2\pi}.
\label{eq:near}
\end{equation}
The mean effect therefore starts from zero and grows linearly; there is no jump at $R=L$. For $\xi\gg1$ the sum becomes an integral,
\begin{equation}
G\to\int_0^\xi4\pi n^2\,\frac{\xi-n}{4\pi n^2}\,dn=\frac{\xi^2}{2}.
\end{equation}
The approach is slow: at $\xi=30$, $G$ is still 0.953 of this limit. In the same limit the mean number of wakes entered is
\begin{equation}
\int_0^\xi4\pi n^2\,\frac{\pi b^2}{4\pi L^2n^2}\,dn=\frac{\pi b^2R}{L^3}.
\end{equation}
It reaches one at $R=L^3/(\pi b^2)$, which for a thin wake is much longer than $L$. Possible onset and typical onset are thus different lengths.

\section{Material response: why the sign can change}

Overlap changes damage only if the response to energy is nonlinear. Take a threshold model: a site is damaged if its energy per atom exceeds $e_d$ when the recoil passes. Let each wake be a Gaussian tube whose energy per atom, divided by $e_d$, is
\begin{equation}
g(r)=x\,e^{-r^2/w^2},\qquad
x=\frac{S}{N\pi w^2e_d}.
\label{eq:x}
\end{equation}
Here $r$ is the distance from the axis, $S$ the energy deposited per length and $N$ the atomic density. The factor $\pi w^2$ is the area integral of the Gaussian. For $x>1$ a lone track damages the region $r^2<w^2\ln x$, so its damaged volume is
\begin{equation}
V_1=\pi w^2R\ln x .
\end{equation}

Let $g_1$ and $g_2$ be the values from two wakes at one site, with cooling ignored for now. With $H$ the unit step, the change caused by overlap is
\begin{equation}
B=H(g_1+g_2-1)-H(g_1-1)-H(g_2-1).
\end{equation}
Two effects compete:
\begin{itemize}
\item If both values are below one but their sum exceeds one, $B=+1$. Two harmless fringes together cause damage.
\item If both exceed one, $B=-1$. The site would have been damaged twice, but can be counted once.
\end{itemize}
If just one value exceeds one, $B=0$.

By equation~\eqref{eq:fraction}, averaging over directions requires integrating $B$ over all offsets as well as over the cross-section. The positions relative to the two axes then become independent variables. Since $r^2=w^2\ln(x/g)$, the area element is $\pi\,d(r^2)=\pi w^2dg/g$ in magnitude. The double integral is therefore $(\pi w^2)^2J$, with
\begin{align}
J&=\int_0^x\!\!\int_0^x\frac{dg_1\,dg_2}{g_1g_2}\,B\\
&=\int_0^1\frac{dg_1}{g_1}\int_{1-g_1}^1\frac{dg_2}{g_2}
 -\left(\int_1^x\frac{dg}{g}\right)^2\\
&=-\int_0^1\frac{\ln(1-g)}{g}\,dg-(\ln x)^2 .
\end{align}
Expanding $-\ln(1-g)=\sum_{k\ge1}g^k/k$ and integrating term by term gives $\sum_k1/k^2=\pi^2/6$. Hence, for $x\ge1$,
\begin{equation}
J=\frac{\pi^2}{6}-(\ln x)^2 .
\label{eq:J}
\end{equation}
The first term is the gain from fringes and the second the loss from double coverage. They balance at $x=e^{\pi/\sqrt6}=3.606$. In this model prompt overlap exaggerates mean damage below that value and understates it above.

The average over offsets matters. For two wakes on the same axis the area changes by
\begin{equation}
\pi w^2[\ln(2x)-2\ln x]=\pi w^2\ln(2/x),
\end{equation}
which already changes sign at $x=2$. Between $x=2$ and $x=3.606$, coaxial overlap loses damage while the average over offsets still gains it.

Combining the weight in equation~\eqref{eq:fraction}, the overlap lengths and $J$ gives the excess volume and its ratio to the damage of a lone track:
\begin{equation}
\Delta V=\frac{(\pi w^2)^2JG}{L},\qquad
\eta=\frac{\Delta V}{V_1}=\frac{\pi w^2JG(R/L)}{LR\ln x}.
\label{eq:eta}
\end{equation}
This is the leading order for $w\ll L$ and $R<2L$. For longer straight tracks the copies $\mathbf n$ and $2\mathbf n$ lie on one line and can overlap the recoil together, which the pair formula omits. Near $x=1$ the ratio grows because $V_1$ vanishes, while $\Delta V$ stays finite.

Both signs were tested by summing all image wakes at random points for random directions, with $R/L=1.9$ and $w/L=0.12$. The sampled excess was 1.076 times the formula for $x=2$, where it is positive, and 0.958 times for $x=6$, where it is negative. These differences contain both finite-width corrections and sampling noise, which were not separated.

\section{Cooling: spreading heat does not remove it}

Suppose that by the time of re-entry the old wake has spread by diffusion with diffusivity $D_T$. After a time $t$ its squared radius has grown by the factor $q=1+4D_Tt/w^2$. Energy conservation lowers its peak by the same factor, so its value at $y=r^2/w^2$ is
\begin{equation}
c(y)=\frac xq\,e^{-y/q}.
\end{equation}

Sites with $y<\ln x$ were damaged at the first passage. They contribute the same loss as before, $-(\ln x)^2$. At any other site the new track needs to supply only $1-c$ instead of 1. Its damage limit moves from $y_1=\ln x$ to $y_1=\ln[x/(1-c)]$, a gain of $-\ln(1-c)$. With $dy=-q\,dc/c$,
\begin{align}
J_q&=-\int_{\ln x}^{\infty}\ln[1-c(y)]\,dy-(\ln x)^2\\
&=q\,\mathrm{Li}_2\!\left(\frac{x^{1-1/q}}q\right)-(\ln x)^2,
\label{eq:Jq}
\end{align}
where $\mathrm{Li}_2(z)=-\int_0^z\ln(1-c)\,dc/c$ is the dilogarithm. The result applies for $1\le x\le e$. In that range $(1-1/q)\ln x\le1-1/q\le\ln q$, so the spreading wake does not by itself push undamaged sites over the threshold. Random sampling of the defining area agreed with equation~\eqref{eq:Jq} to within 0.015 for $x=2$ at both $q=1$ and $q=3$.

For large $q$, $\mathrm{Li}_2(z)\to z$ and $J_q\to x-(\ln x)^2$, which is positive throughout this range. Diffusion dilutes the heat but spreads its help over more sites. Which effect wins depends on $x$: at $x=1$ spreading lowers $J_q$ from $\pi^2/6$ towards 1, while at $x=2$ it first lowers $J_q$ very slightly and then raises it, from 1.16 without spreading towards 1.52. A thermostat that extracts energy would reduce this term; the present model has none.

\section{A phosphorus recoil in InP}

Consider a 10~keV P recoil in InP and a cell with $L=10$~nm. The atomic density is 39.6~nm$^{-3}$. Rough values are taken for the wake radius, $w=b=1.5$~nm, and the threshold, $e_d=0.50$~eV per atom.

The path follows from stopping cross-sections. Let $Z_1,M_1$ belong to the recoil and $Z_2,M_2$ to the target atom, and let $K=e^2/(4\pi\varepsilon_0)$. The universal nuclear form is
\begin{align}
\sigma_n&=4\pi aZ_1Z_2K\frac{M_1}{M_1+M_2}\,s(\epsilon),\quad
a=\frac{0.8854\,a_0}{Z_1^{0.23}+Z_2^{0.23}},\\
s(\epsilon)&=\frac{\ln(1+1.1383\epsilon)}
{2(\epsilon+0.01321\epsilon^{0.21226}+0.19593\epsilon^{0.5})},\\
\epsilon&=\frac{aM_2E}{Z_1Z_2K(M_1+M_2)}.
\end{align}
The Lindhard--Scharff electronic form is
\begin{equation}
\sigma_e=8\pi Ka_0\frac{Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,\frac v{v_0},
\end{equation}
with $a_0$ the Bohr radius and $v_0$ the Bohr velocity. These are established approximations, used here as inputs. The stopping per length, $S_n$ or $S_e$, is $N/2$ times the sum over P and In targets. Integrating $dE/(S_n+S_e)$ from 100~eV, where the track is ended, to 10~keV gives $R=30.1$~nm. The nuclear part of the loss is 8215~eV, or 273~eV/nm on average. Then
\begin{align}
x&=\frac{273}{39.6\times\pi(1.5)^2\times0.50}=1.95,\\
J&=1.645-(\ln1.95)^2=1.20 .
\end{align}
With $R/L=3.01$ and $G=2.62$, equation~\eqref{eq:eta} gives
\begin{equation}
\eta=\frac{7.07\times1.20\times2.62}{10\times30.1\times0.668}=0.11 .
\end{equation}

Since $R>2L$, the pair formula is outside its strict range. Direct sampling of all image wakes gives $10.4\pm0.2\,\%$, where the uncertainty is one standard error. A path three times the cell edge thus produces a mean excess of about one tenth of the lone-track damage. Coaxial overlap of just two wakes changes the damage very little here, because $\ln(2/1.95)=0.025$; the gain comes from partly offset wakes.

With the recoil and wake held fixed, the formula gives 2.3\,\% at $L=15$~nm, 0.6\,\% at 20~nm and 0.16\,\% at 25~nm. Sampling at 15~nm gives $2.4\pm0.1\,\%$. The path still exceeds the edge in all these cells, so $R>L$ by itself is a poor measure of the error.

An In recoil of the same energy shows the other sign. It has $R=12.1$~nm, $x=5.4$ and $J=-1.19$. In the 10~nm cell $\xi=1.21$, and equation~\eqref{eq:near} gives $G=0.10$. Therefore
\begin{equation}
\eta=\frac{7.07\times(-1.19)\times0.10}{10\times12.1\times1.69}
\approx-0.004 .
\end{equation}
Prompt overlap slightly lowers the mean damage, even though this recoil's path also exceeds the edge.

\section{Weighing what was left out}

\paragraph{Wake width.} This is the largest uncertainty evaluated here. With $R$, $L$, $e_d$ and the energy per length fixed, $w=1.2$~nm gives $x=3.05$ and $w=1.8$~nm gives $x=1.36$. Equation~\eqref{eq:eta} then yields
\begin{align}
\eta(1.2)&=\frac{4.52\times0.40\times2.62}{301\times1.115}\approx0.01,\\
\eta(1.8)&=\frac{10.2\times1.55\times2.62}{301\times0.307}\approx0.45 .
\end{align}
The 11\,\% is therefore a result for one chosen wake, not a prediction for InP. Part of the rise comes from the smaller reference volume $V_1$ near threshold. Variation of stopping along the track also changes $x$, though its effect on $\eta$ is not calculated here: the local value is 2.57 at the start and 1.41 at 1~keV.

\paragraph{Deflection.} The transport length, over which the direction is substantially lost, is 11.4~nm at 5~keV, so a 30.1~nm track is not straight. Simulated crooked tracks with this transport length nevertheless have a mean overlap length of 1.87~nm in the 10~nm cell, against 1.82~nm for straight ones, a difference within the sampling noise. Their spans are shorter than $R$: the median is 21.5~nm and the 95th percentile 26.0~nm. All these tracks were given the same length, but $R=30.1$~nm is only a mean. When individual collisions are followed, path lengths scatter by about $\pm10$~nm, some four tracks in ten are longer than 30.1~nm, and the 95th percentile of the span rises to about 35~nm.

\paragraph{Secondary recoils.} Applying the collision rate at 5~keV to the whole path gives about 2.9 secondaries above 1~keV per track. This overcounts; following the collisions along the slowing track gives about 2. A 1~keV P secondary travels 5.7~nm, much farther than $w$. The real wake is branched and uneven, which a smooth tube does not describe. The span in equation~\eqref{eq:safe} must then cover every hot branch of the cascade, not just the primary track.

\paragraph{Cooling.} The flight lasts 0.278~ps. For a rough diffusivity of 1~nm$^2$/ps in hot disordered material, cooling over the whole flight gives $q=1.49$ and raises $J$ from 1.20 to 1.27. For 40~nm$^2$/ps, a rough crystalline value, $q=20.7$ and $J_q=1.49$, close to the limit of 1.50. In that case the wake radius $w\sqrt q=6.8$~nm is no longer small compared with $L$. It would also have to grow at about 19~nm/ps, well above the speed of sound in InP of about 5~nm/ps, which limits $q$ to roughly 4 within the flight. The number indicates a trend only. At its initial speed the recoil crosses 10~nm in 0.040~ps, less than a lattice vibration period of roughly 0.1~ps. The energy it first meets is then still carried by moving atoms, and diffusion is a crude description.

\paragraph{Heating of the whole cell.} The 8215~eV shared among 39\,553 atoms is 0.208~eV per atom, about 42\,\% of the assumed threshold. At $3k_B$ per atom this is a rise of about 800~K. The 8215~eV removes only the electronic loss of the primary. A simulation without electronic stopping keeps all 10~keV, about 980~K. Removing the electronic loss of the secondaries as well leaves roughly 6.7~keV, about 650~K, and lowers $x$ in proportion, to about 1.6. It needs no re-entry at all, so the contact criterion does not guard against it. It falls as $L^{-3}$.

\paragraph{The real material.} A recoil of 10~keV is a plausible product of ion implantation in InP, but $w$, $e_d$ and the diffusivities are rough. Real damage also includes isolated point defects, and some disorder recovers as the cascade cools. Both break the assumption of a single permanent threshold. Their effect on $\eta$ is not calculated here; the width comparison shows that a modest change in the wake model can outweigh every correction for deflection or cooling found above.

\section{Choosing the edge}

For a P track of the mean length the cautious rule requires $L>R+b=31.6$~nm. None of 3000 simulated crooked tracks touched its own wake in a cell of this size. Using the span instead, an edge of 27.5~nm excludes contact for 95\,\% of those tracks, in about two thirds of the volume. Both figures describe the primary track alone, exclude only contact within $b=w$, and assume that every track has the mean length. With the real scatter of path lengths, $D+b$ exceeds 31.6~nm for about one track in nine and 27.5~nm for nearly one in four. Covering 95\,\% of tracks takes about 36.5~nm, although actual contact at the smaller edges stays at a few tracks per thousand. The gain from fringes reaches farther: at $x=1.95$ nearly all of it comes from axis separations below $3w=4.5$~nm. To exclude that as well, take $b=4.5$~nm, which raises the cautious edge for a track of mean length to 34.6~nm. A real cascade needs the span of its whole hot region, which a trial run can supply, and the contact distance must include any spreading of the wake during the flight.

Heating is then checked separately. At 31.6~nm the mean rise is $800\times(10/31.6)^3\approx25$~K. If a smaller cell is unavoidable, $R>L$ signals that wake overlap is possible; in the smooth-tube model, $G$, $x$ and the wake width then determine whether it matters and in which direction. For a real, branched cascade this is a guide to be checked by comparing cell sizes. The computed values are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
InP lattice constant (rough input): 0.587 nm
atomic density: 39.6 per nm^3
P recoil energy: 10000 eV; track ended at 100 eV
cell edge L: 10.0 nm; atoms in cell: 39553
wake radius w = contact distance b (rough): 1.5 nm
damage threshold (rough): 0.50 eV/atom
P stopping at start: nuclear 359, electronic 94 eV/nm
P path length R: 30.1 nm; R/L = 3.01
P nuclear energy deposit: 8215 eV; mean 273 eV/nm
P peak ratio x: 1.95; J = 1.20
x at which J changes sign: 3.606
lattice sum G(R/L): 2.62; large-R form (R/L)^2/2: 4.53
G(30)/(30^2/2): 0.953
excess damage by formula, L = 10 nm: 11.00 %
excess damage by formula, L = 15 nm: 2.31 %
excess damage by formula, L = 20 nm: 0.60 %
excess damage by formula, L = 25 nm: 0.16 %
excess damage by formula, L = 30 nm: 0.00 %
excess damage by formula, L = 35 nm: 0.00 %
excess damage sampled, L = 10 nm: 10.4 +- 0.2 %
excess damage sampled, L = 15 nm: 2.4 +- 0.1 %
safe edge R + b: 31.6 nm
In recoil, same energy: path 12.1 nm, x = 5.4, J = -1.19
test, sampled/formula excess: x=2 1.076, x=6 0.958
test, wrapped-track/formula overlap length: 1.044
test, largest stopping-fit deviation: 0.2 %
neglected effects:
transport length at 5 keV: 11.4 nm
overlap length, L = 10 nm: straight 1.82 nm, crooked 1.87 nm
crooked-track span: median 21.5 nm, 95th percentile 26.0 nm
95th percentile span + b: 27.5 nm
secondaries above 1 keV per track (5 keV rate): 2.9
path of a 1 keV P secondary: 5.7 nm
x from local stopping: start 2.57, at 1 keV 1.41
x for w = 1.2 nm: 3.05; for w = 1.8 nm: 1.36
flight time: 0.278 ps; time to cross L at start: 0.040 ps
D = 1 nm^2/ps (rough, hot): q = 1.49, J_q = 1.27
D = 40 nm^2/ps (rough, crystal): q = 20.7, J_q = 1.49
limit of J_q for spread heat: 1.50
mean cell energy: 0.208 eV/atom; as heating with 3k per atom: 803 K
\end{verbatim}
